Dear colleague,

To run an ultrasonic transducer cell in collapse mode, you raise the bias until the plate closes onto its insulated electrode, and then lower it to an operating value at which the plate stays closed. Below the release voltage the plate opens again, and the difference between the closing voltage and the release voltage is the width of the hysteresis. If one property of the cell or of its surroundings changes, in which direction do these voltages move, and how far? I derive both thresholds for a lumped model and then answer for six changes, first by reasoning about forces and then by calculation.

## The two thresholds

Take a rigid, grounded, conducting plate of area $A$ on a linear spring of stiffness $k$. With the spring relaxed, a vacuum gap $g$ separates it from a rigid dielectric layer of thickness $t_d$ and relative permittivity $\varepsilon_r$. The layer covers a fixed electrode, which a source holds at the potential $V$. The displacement $x$ of the plate counts positive toward the electrode, so contact means $x=g$. My other premises are these:

- The field is uniform in each layer, without fringing.
- Inertia is left out: the plate moves in the direction of the net force until that force vanishes or the plate touches.
- Adhesion has zero range. It does nothing to an open plate, and it holds a closed plate against a pull of up to $F_a$.
- Except in change 5, there is no pressure difference across the plate.
- Except in change 6, the dielectric is uncharged and $V\ge 0$.

Gap and dielectric are capacitors in series, so with the vacuum permittivity $\varepsilon_0$,

$$C(x)=\frac{\varepsilon_0A}{g+d-x},\qquad d=\frac{t_d}{\varepsilon_r}.$$

At fixed voltage the potential energy of plate and source is $U=\tfrac12kx^2-\tfrac12CV^2$. Its second term gives the closing force

$$F_e=\frac{\varepsilon_0AV^2}{2(g+d-x)^2}.\tag{1}$$

An open plate is in equilibrium when $F_e=kx$, that is, when

$$V^2=\frac{2k}{\varepsilon_0A}\,x\,(g+d-x)^2.\tag{2}$$

At such an equilibrium the net stiffness is $U''=k(g+d-3x)/(g+d-x)$. The plate is therefore stable up to $x=(g+d)/3$, where the right side of (2) has its maximum. This point comes before contact if $d<2g$, and the plate then snaps shut at the pull-in voltage

$$V_{PI}=\sqrt{\frac{8k(g+d)^3}{27\,\varepsilon_0A}}.\tag{3}$$

A closed plate is pulled open by the spring force $kg$ and held by adhesion and by the force (1) at $x=g$. It stays closed while $\varepsilon_0AV^2/(2d^2)+F_a\ge kg$. For $F_a<kg$ the release voltage is thus

$$V_R=d\,\sqrt{\frac{2(kg-F_a)}{\varepsilon_0A}},\tag{4}$$

and for $F_a\ge kg$ the plate stays closed even at zero bias. Below $V_R$, the right side of (2) exceeds $V^2$ everywhere between the stable equilibrium and contact. The spring wins along that whole path, so a released plate returns to the stable open branch.

I write $V_C$ for the closing voltage and $W=V_C-V_R$ for the width of the hysteresis. For $d<2g$ we have $V_C=V_{PI}$. For $d\ge2g$ the stable branch reaches contact without a jump, and $V_C$ follows from (2) at $x=g$. With

$$u=\frac dg,\qquad a=\frac{F_a}{kg},\qquad V_*=\sqrt{\frac{2kg^3}{\varepsilon_0A}},$$

the release voltage is $V_R=V_*u\sqrt{1-a}$, and for $0\le a<1$ the width is

$$\frac{W}{V_*}=\begin{cases}2\left(\dfrac{1+u}{3}\right)^{3/2}-u\sqrt{1-a}, & u<2,\\[2ex] u\left(1-\sqrt{1-a}\right), & u\ge2.\end{cases}\tag{5}$$

For $d<2g$, dividing (4) by (3) gives

$$\left(\frac{V_R}{V_{PI}}\right)^2=(1-a)\,\frac{27\,g\,d^2}{4(g+d)^3}.\tag{6}$$

Without adhesion this ratio is fixed by $u$, and

$$1-\left(\frac{V_R}{V_{PI}}\right)^2=\frac{(2-u)^2(1+4u)}{4(1+u)^3}.$$

For $F_a=0$ the loop therefore has a positive width at every $u<2$ and shrinks to nothing at $u=2$. By (5), the hysteresis is then absent for all $d\ge2g$. With adhesion, a loop remains there too.

## A rule for reasoning, and a reference cell

By (1), each of the thresholds (3) and (4) has the form $V=\ell\sqrt{2F/(\varepsilon_0A)}$. Here $\ell=g+d-x$ is the effective distance across which the field acts, and $F$ is the force that the field has to supply.

| Threshold | Distance $\ell$ | Force $F$ |
|---|---|---|
| Pull-in | $2(g+d)/3$ | $k(g+d)/3$ |
| Release | $d$ | $kg-F_a$ |

To first order in a change, either threshold moves by

$$\frac{\delta V}{V}=\frac{\delta\ell}{\ell}+\frac12\frac{\delta F}{F}-\frac12\frac{\delta A}{A}.\tag{7}$$

You can predict a response by asking which distance and which force the change touches. I use (7) for the reasoning and the full expressions (3) and (4) for the calculation.

For the reference cell I assume $A$ = 1000 µm², $k$ = 5000 N/m, $g$ = 200 nm, $t_d$ = 200 nm, $\varepsilon_r$ = 4 and $F_a$ = 0.1 mN. All results below belong to this model cell. It has $d$ = 50 nm, $u$ = 0.25, $kg$ = 1 mN, $a$ = 0.10 and $V_*$ = 95.1 V. It closes at 51.13 V and releases at 22.54 V, so $W$ = 28.59 V. Let your operating bias be $V_B$ = 30 V, inside the loop. Each change starts from this cell and leaves the other parameters fixed.

## Change 1: a stiffer spring or a larger plate

*Raise $k$ by 10 %.*

**Reasoning.** Neither distance changes and both forces grow, so both thresholds rise. The pull-in force is proportional to $k$, which by (7) raises $V_{PI}$ by 5.0 %. The release force is what is left of $kg$ after adhesion is subtracted, so its fractional gain is larger by the factor $1/(1-a)$, and $V_R$ should rise by 5.6 %. In volts the predicted gains are 2.56 V for pull-in and 1.25 V for release, so the loop should widen.

**Calculation.** $V_{PI}$ rises by 4.9 %, $V_R$ by 5.4 % and $W$ by 4.5 %. For any cell with $u<2$,

$$k\frac{\partial W}{\partial k}=\frac12\left(V_{PI}-\frac{V_R}{1-a}\right).$$

By (6), this is positive when $1-a>27u^2/[4(1+u)^3]$, which for our geometry means $a$ < 0.784. With stronger adhesion the sign reverses: a slightly stiffer spring then raises the release voltage by more volts than the pull-in voltage, and narrows the loop.

If you enlarge $A$ by 10 % instead, the field supplies the same forces at a lower voltage, and (7) predicts a fall of 5.0 % in both thresholds. By (3) and (4), both thresholds and the width scale as $A^{-1/2}$. All three fall by 4.7 %, and the ratio (6) is unchanged.

## Change 2: a deeper gap

*Raise $g$ by 10 %.*

**Reasoning.** At pull-in, distance and force are both proportional to $g+d$, so $V_{PI}$ responds with the power $3/2$ of that sum. The sum grows by 8.0 %, and I predict a rise of 12.0 %. The closed plate still sits at the distance $d$, and it feels the deeper gap through the spring force $kg$. Its release voltage must therefore respond as it did to the stiffer spring. Pull-in gains more than in change 1 and release gains the same, so the loop should widen more.

**Calculation.** $V_{PI}$ rises by 12.2 %, $V_R$ by 5.4 % and $W$ by 17.6 %. Differentiating (3) and (4) at fixed $d$, $k$ and $F_a$ gives

$$g\frac{\partial W}{\partial g}=V_*\left[\sqrt{\frac{1+u}{3}}-\frac{u}{2\sqrt{1-a}}\right].\tag{8}$$

A deeper gap widens the loop when $4(1+u)(1-a)>3u^2$. The reference cell meets this condition. Without adhesion it reads $(2-u)(2+3u)>0$, which holds for every cell that has a pull-in.

## Change 3: a thicker dielectric

*Raise $t_d$ by 10 % at a fixed vacuum gap.*

**Reasoning.** The length $d$ is the whole distance at release, and it does not enter the release force. So $V_R$ rises by the full 10 %. At pull-in, $d$ is the fraction $u/(1+u)$ of the sum $g+d$, and $V_{PI}$ should rise by 3.0 %. The predicted gains are 2.25 V for release and 1.53 V for pull-in. The loop should narrow although both of its edges move up.

**Calculation.** $V_R$ rises by 10.0 % and $V_{PI}$ by 3.0 %, and $W$ falls by 2.5 %. Thickness and permittivity enter through their quotient, so dividing $\varepsilon_r$ by the same factor has the same effect. Because $V_R$ is proportional to $t_d$, your operating bias ceases to hold the plate once the layer is thicker than 266 nm.

Does the loop keep narrowing as the layer grows? By (5), the width is the width without adhesion plus the term $V_*u(1-\sqrt{1-a})$. The first part falls to zero at $u=2$, while the second grows in proportion to $u$, so the two compete. For $u<2$,

$$\frac{\partial W}{\partial u}=V_*\left[\sqrt{\frac{1+u}{3}}-\sqrt{1-a}\right].$$

This slope increases with $u$, and for $0<a<2/3$ it passes through zero at a positive $u$. The width then has a minimum,

$$u_{\min}=2-3a,\qquad W_{\min}=V_*\,a\sqrt{1-a}.$$

In the model cell the minimum lies at $t_d$ = 1360 nm, where the width is 9.02 V. No choice of thickness makes its loop narrower than that. For $a\ge2/3$ the slope is positive from the start, and a thicker layer widens the loop.

*Now add the same thickness at a fixed electrode spacing $g+t_d$.*

**Reasoning.** The added dielectric replaces vacuum, so $\delta g=-\delta t_d$, and $g+d$ changes by $-(1-1/\varepsilon_r)\,\delta t_d$. The response of pull-in changes sign, with a predicted fall of 9.0 %. At release the distance grows as before, but the spring is stretched less. Equation (7) gives

$$\frac{\delta V_R}{V_R}=\frac{\delta t_d}{t_d}\left[1-\frac{t_d}{2g(1-a)}\right],$$

a rise of 4.4 % in our cell. The two edges of the loop should now move toward each other.

**Calculation.** $V_{PI}$ falls by 8.9 %, $V_R$ rises by 3.7 % and $W$ falls by 18.8 %. The sign of the pull-in response to a thicker layer thus depends on whether you hold the gap or the electrode spacing fixed.

## Change 4: stronger adhesion

*Add 0.1 mN to $F_a$.*

**Reasoning.** Pull-in happens before the surfaces touch, so it cannot respond. At release, adhesion takes over part of the force that the field had to supply. That force drops by 11.1 %, so $V_R$ should fall by half as much, 5.6 %. The width gains whatever the release voltage loses.

**Calculation.** $V_R$ falls by 5.7 %, and $W$ grows by 1.29 V. The fall exceeds the first-order estimate because the slope

$$\frac{\partial V_R}{\partial F_a}=-\frac{V_R}{2(kg-F_a)}$$

grows in magnitude as $(kg-F_a)^{-1/2}$, diverging where the plate sticks at zero bias. If you know $u$, you can turn (6) around and obtain the adhesion from the two thresholds:

$$a=1-\frac{4(1+u)^3}{27u^2}\left(\frac{V_R}{V_{PI}}\right)^2.$$

## Change 5: a static pressure

*Apply an excess pressure $p$ = 100 kPa that pushes the plate toward the electrode.* I choose it so that the load $pA$ equals the adhesion added in change 4.

**Reasoning.** A closed plate enters the same force balance whether the extra holding force comes from pressure or from adhesion, so $V_R$ must fall as in change 4. Pressure, however, also acts on the open plate. It moves the rest position by $x_p=pA/k$ = 20 nm toward the electrode. The mechanical restoring force becomes $k(x-x_p)$, so the loaded cell behaves as an unloaded one with the gap $g-x_p$. This is change 2 with the opposite sign. I predict that $V_{PI}$ falls by 12.0 % and, by (8), that the loop narrows.

**Calculation.** Replacing $g$ by $g-x_p$ in (3) and (4) gives

$$V_{PI}(p)=\sqrt{\frac{8k(g+d-x_p)^3}{27\,\varepsilon_0A}},\qquad V_R(p)=d\,\sqrt{\frac{2(kg-pA-F_a)}{\varepsilon_0A}},\tag{9}$$

provided that $d<2(g-x_p)$ and $F_a<k(g-x_p)$. Both conditions hold here. $V_{PI}$ falls by 11.8 %, $V_R$ by 5.7 % and $W$ by 16.5 %. The same added force thus widens the loop by 1.29 V when it is adhesion and narrows it by 4.72 V when it is pressure.

A negative $p$ pulls the plate outward and raises both thresholds. Setting $V_R(p)=V_B$ in (9) gives the outward pressure beyond which a closed plate lets go at your operating bias:

$$|p|=\frac{kg-F_a}{A}\left[\left(\frac{V_B}{V_R(0)}\right)^2-1\right].$$

For the model cell this is 694 kPa. When the pressure returns to zero the plate remains open, because $V_B<V_{PI}$. One slow excursion past this pressure therefore takes the cell out of collapse mode until you close it again.

## Change 6: charge on the dielectric

*Place a uniform positive sheet charge $\sigma$, of 5.0 × 10¹¹ elementary charges per cm², on the surface of the dielectric that faces the gap.* I take this charge to stay in place when the plate touches, and I now allow both signs of $V$.

**Reasoning.** Positive charge sends field lines to the grounded plate, as a positive electrode does. It assists a positive bias and opposes a negative one. Both positive thresholds should fall, and both negative thresholds should grow in magnitude. The voltage that corresponds to the charge is $\sigma$ divided by the capacitance per area of the layer, $\varepsilon_0/d$. That capacitance does not depend on the position of the plate, so I expect equal shifts at pull-in and at release, and an unchanged width.

**Calculation.** Let $E$ be the field in the gap and $E_d$ the field in the dielectric, both counted from the electrode toward the plate. Gauss's law at the surface and the sum of the voltage drops give

$$\varepsilon_0E-\varepsilon_0\varepsilon_rE_d=\sigma,\qquad E\,(g-x)+E_d\,t_d=V.$$

Eliminating $E_d$ yields

$$E=\frac{V+V_s}{g+d-x},\qquad V_s=\frac{\sigma d}{\varepsilon_0}.$$

The force on the conducting plate is $\varepsilon_0AE^2/2$, which is (1) with $V+V_s$ in place of $V$. In terms of the thresholds of the uncharged cell, the plate closes at $\pm V_{PI}-V_s$ and releases at $\pm V_R-V_s$. Both loops move by $V_s$ = 4.52 V toward negative bias, and each keeps its width.

A plate closed with positive bias stays closed down to zero bias once $V_s\ge V_R$. Both voltages are proportional to $d$, so the condition is independent of the layer:

$$\sigma\ge\sqrt{\frac{2\varepsilon_0(kg-F_a)}{A}}.$$

For the model cell the limit is 2.49 × 10¹² elementary charges per cm².

## Reading a change from its response

The table collects the calculated thresholds for positive bias.

| Cell | Pull-in (V) | Release (V) | Width (V) |
|---|---|---|---|
| Reference | 51.13 | 22.54 | 28.59 |
| Stiffer spring | 53.63 | 23.76 | 29.86 |
| Larger plate | 48.75 | 21.49 | 27.26 |
| Deeper gap | 57.39 | 23.76 | 33.62 |
| Thicker layer, fixed gap | 52.67 | 24.80 | 27.87 |
| Thicker layer, fixed spacing | 46.60 | 23.38 | 23.22 |
| Stronger adhesion | 51.13 | 21.25 | 29.88 |
| Inward pressure | 45.12 | 21.25 | 23.86 |
| Positive charge | 46.61 | 18.02 | 28.59 |

Suppose now that the geometry and permittivity of your cell are fixed, and that its positive release voltage has dropped slightly because one of adhesion, charge, pressure or stiffness has changed. Record both thresholds at both polarities. If pull-in has not moved, the cause is adhesion. If the thresholds have fallen at positive bias and grown in magnitude at negative bias, the cause is charge. If all four have fallen in magnitude, divide the fractional change of $V_R$ by that of $V_{PI}$. To first order, the quotient is $1/(1-a)$ = 1.11 for a softer spring and $(1+u)/[3(1-a)]$ = 0.463 for an inward pressure. In this cell a softer spring lowers the release voltage by the larger fraction, and an inward pressure lowers the pull-in voltage by the larger fraction.